Weibull slopes and the acceleration factor of oxide breakdown

**What goes wrong with one factor**

Oxide capacitors are stressed at 2.7 V and 3.0 V until they break down. The times by which 63 % have failed differ by a factor of 67.65. Suppose this factor is used to project the life of a product at 1.5 V, with 0.01 % failures allowed. For the example below the answer is 14.7 years. Yet the two Weibull plots have slopes 1.3 and 1.4. If that difference is real and continues toward low voltage, the same data give 18.9 days.

The error is to carry a ratio measured in the middle of a distribution into its early tail. Three questions have to be separated: when the ratio is the same everywhere, how it changes when it is not, and whether a fitted slope difference deserves belief.

**The condition for a single factor**

Let F(t;V) be the fraction of nominally identical capacitors broken down by time t, at constant voltage V and fixed temperature. Take F to be continuous and strictly increasing in t, from 0 to 1. The time t_p(V) is then defined uniquely by F(t_p;V) = p. For a lower voltage V₁ and a higher voltage V₂, define

A(p) = t_p(V₁)/t_p(V₂).

With this convention A > 1 means that lowering the voltage lengthens life.

Suppose A has one value for all p. Choose any time t and call p = F(t;V₁). Then t = t_p(V₁) = A t_p(V₂), so t/A is the time at which the fraction p has failed at V₂. Hence

F(t;V₁) = F(t/A;V₂).

Conversely, if this equation holds for all t, put t = A t_p(V₂). The right side is p, so t_p(V₁) = A t_p(V₂) for every p. The two statements are equivalent.

On a plot against ln t, replacing t by t/A moves a curve to the right by ln A. A single factor therefore means that one whole curve is a horizontal shift of the other. The curves need not be straight.

The word "parallel" needs care if they are curved. Let two copies of a curve be separated vertically by d. Where both are straight with slope 0.5, their horizontal gap is d/0.5; where both have slope 1.35, it is d/1.35. A constant vertical gap is thus not enough. For straight lines a vertical and a horizontal shift amount to the same thing, and equal slopes suffice.

**The contribution of the slopes**

The Weibull law is

F = 1 − exp[−(t/η)^β].

The scale η has the unit of time, and the slope β is a positive number. Move the exponential to one side and take the logarithm twice:

−ln(1 − F) = (t/η)^β

W ≡ ln[−ln(1 − F)] = β(ln t − ln η).

This is a straight line of slope β in the plot of W against ln t. At F = 1 − 1/e, about 63.2 %, W = 0 and t = η. Solving for the time at fraction p gives

ln t_p = ln η + W(p)/β.

Subtract this equation at V₂ from the one at V₁:

ln A(p) = ln(η₁/η₂) + W(p) D,  D = 1/β₁ − 1/β₂.

The first term is the distance between the lines at 63 %. The second is their change of distance with percentile. Since W takes different values at different p, A is constant if and only if D = 0, that is, β₁ = β₂.

For early failures W is negative. If the higher voltage has the steeper line, β₂ > β₁ and D > 0, so A falls toward small p. If it has the shallower line, A rises there. For p ≪ 1, −ln(1 − p) ≈ p, and therefore

A(p) ≈ (η₁/η₂) p^D.

Every further decade toward small p multiplies A by 10^(−D). The effect is a slow power, but product specifications lie many decades from the median.

In the example β₁ = 1.3 at 2.7 V, β₂ = 1.4 at 3.0 V, and η₂ = 600 s. The scale is taken to vary as V^(−40), so

η₁/η₂ = (3.0/2.7)^40 = 67.65,  η₁ = 4.059×10⁴ s

D = 1/1.3 − 1/1.4 = 0.05495.

At p = 0.01, W = −4.600 and

A = 67.65 exp(−4.600 × 0.05495) = 52.54.

At p = 10⁻⁴ the factor is 40.79, and at 10⁻⁸ it is 24.59. These values agree with a test in which the breakdown times were found by integrating the probability density numerically.

**Why the slopes "must" agree, and how strong that argument is**

There is a sense in which physics seems to demand parallel lines. Require that the higher voltage give the shorter life at every percentile. Then ln A(p) must be positive for all W between −∞ and +∞. But ln A is a linear function of W, and a linear function stays positive over the whole line only if its slope D vanishes. Two Weibull lines with unequal slopes therefore cross. Setting ln A = 0 locates the crossing:

W* = −ln(η₁/η₂)/D = −76.70.

At such small fractions p ≈ exp(W*), so log₁₀ p = −33.3. Below this fraction the fitted laws would make the 3.0 V devices outlast the 2.7 V devices.

No set of capacitors can reach that fraction. The crossing shows that these two Weibull laws cannot both hold to arbitrarily small p if higher voltage always shortens life. It does not show that they fail at 10⁻⁸. If the higher voltage had the shallower line, the crossing would lie at large p instead. Parallel lines are thus a condition for using one factor, not a law that measured distributions must obey.

**The contribution of the physics: clock or mechanism**

A simple percolation model shows what equal slopes mean. Divide the oxide into M columns, each a stack of n cells from one electrode to the other. Defects appear at random and independently, with mean number per cell

λ = (t/τ)^a.

Here τ is a time and a is the growth power. A cell is defective if it has at least one defect. For a Poisson number of defects this has probability 1 − e^(−λ). A column conducts when all its n cells are defective, with probability

q = (1 − e^(−λ))^n.

The device survives if no column conducts:

1 − F = (1 − q)^M.

Take the negative logarithm. Breakdown of a large device occurs while λ and q are small, so −ln(1 − q) ≈ q and 1 − e^(−λ) ≈ λ:

−ln(1 − F) ≈ Mλ^n = M(t/τ)^(an).

This is a Weibull law with

β = an,  η = τM^(−1/β).

If voltage changes only τ, F depends on time and voltage through t/τ alone. The shift is then the same at every percentile, even without the small-λ approximation. Voltage acts as the speed of a clock. If voltage also changes a, it changes the course of degradation and not just its speed, and the slopes differ.

A 2 nm film with 1 nm cells has n = 2. The example's slopes then require a = 0.65 and 0.70. A simulation of 6000 devices per voltage, each with 2000 columns, gave slopes 1.292 and 1.384, slightly below an. With so few columns λ at breakdown is about 2000^(−1/2) = 0.022. Since d ln(1 − e^(−λ))/d ln λ ≈ 1 − λ/2, the slope is lowered by about 1 %; the sampling error is also about 1 %.

The actual test area of 10⁻⁵ cm² has 10⁹ such columns. There the full expression for F gives A(10⁻⁸)/A(63 %) = 0.3634, in agreement with 24.59/67.65 from the Weibull formula.

**A second case: two causes of failure**

Slopes that do not depend on voltage are not sufficient if two causes compete. Let independent intrinsic and early causes act together. Their survival probabilities multiply, so the exponents add:

−ln(1 − F) = (t/τ_i)^β_i + (t/τ_e)^β_e.

Lowering the voltage multiplies τ_i by A_i and τ_e by A_e. If A_i = A_e, both terms depend on the same rescaled time and the curved plot is shifted as a whole. If they differ and β_i ≠ β_e, the joint factor depends on p.

It still lies between the two. Let A_min be the smaller factor, and evaluate the sum at V₁ at time A_min t_p(V₂). Each scale has grown by at least A_min, so neither term exceeds its value at V₂ and time t_p(V₂). At most the fraction p has failed, hence t_p(V₁) ≥ A_min t_p(V₂). The same argument with the larger factor gives the upper bound.

Take β_i = 1.35, β_e = 0.5, and τ_e = 10⁴τ_i at the higher voltage, with A_i = 67.65 and A_e = 10. The joint factor is 10.00 at p = 10⁻⁶, 53.69 at 1 %, and 66.65 at the median. The term with the smaller power dominates at early times, so the tail follows the weakly accelerated cause. A median-based factor would miss this almost completely.

**The contribution of area**

A product is usually much larger than a test capacitor. Let it have R times the area, and let breakdown sites be independent and uniformly distributed. The product survives if R test areas survive. If its failed fraction is p, each test area must therefore have the fraction

p_eq = 1 − (1 − p)^(1/R).

Taking logarithms gives −ln(1 − p_eq) = −ln(1 − p)/R, and so

W_eq = W(p) − ln R.

Thus area moves the reading point further into the tail. With parallel lines A does not care. With unequal slopes, two products of different area have different factors at the same failed fraction.

For a product of 0.1 cm², R = 10⁴. At p = 10⁻⁴, W = −9.210 and ln R = 9.210, so W_eq = −18.421 before rounding and p_eq = 10⁻⁸. The relevant factor is 24.59, not 67.65.

**The contribution of voltage extrapolation**

Between the two stress voltages, define the voltage exponent at each percentile as

m(p) = ln A(p)/ln(V₂/V₁).

Insert ln A from above:

m(p) = m₆₃ + W(p) D/ln(V₂/V₁).

Here m₆₃ = 40. At p_eq the exponent has fallen to 30.39. Now assume that each percentile follows its own power law down to the use voltage V_u:

t_p(V_u) = t_p(V₁)(V₁/V_u)^m(p).

Since (V₂/V₁)^m(p) = A(p), this is

t_p(V_u) = t_p(V₁) A(p)^r,  r = ln(V₁/V_u)/ln(V₂/V₁) = 5.579.

The extrapolation spans 5.579 times the logarithmic voltage interval that was measured, and raises any error in A to that power. For percentiles to follow these power laws together, 1/β must continue linearly in ln V. The implied slope at 1.5 V is

1/β_u = 1/β₁ + rD,  β_u = 0.930.

The 2.7 V line, extended to p_eq, gives a life of 0.02849 s. Hence

with the 63 % factor: 0.02849 s × 67.65^5.579 = 4.63×10⁸ s = 14.7 years

with the percentile's own factor: 0.02849 s × 24.59^5.579 = 1.63×10⁶ s = 18.9 days.

Their ratio is exp(−W_eq D r) = 283. A slope difference of less than 8 % has been multiplied by a depth of 18.4 in W and a reach of 5.6 in voltage.

If both slopes are replaced by 1.35 while the two η values are held fixed, the result is 24.8 years. It differs from 14.7 years because the 2.7 V line itself is now steeper and reaches p_eq later.

**The contribution of finite samples**

Whether 18.9 days should be believed depends on the uncertainty of the slopes. Put μ = ln η, σ = 1/β and z = (ln t − μ)/σ. Then u = e^z has the exponential distribution with mean 1. The log-density of ln t is −ln σ + z − e^z. Its derivatives with respect to μ and σ are

s_μ = (u − 1)/σ,  s_σ = [z(u − 1) − 1]/σ.

Their mean products form the Fisher information, whose inverse gives the variances of maximum-likelihood estimates for large samples. The averages needed are integrals of u^k e^(−u) times powers of ln u, which are derivatives of the gamma function. With Euler's constant γ and c = 1 − γ = 0.423,

Γ′(1) = −γ, Γ′(2) = 1 − γ, Γ′(3) = 3 − 2γ.

From ⟨u⟩ = 1 and ⟨u²⟩ = 2, σ²⟨s_μ²⟩ = 1. Because ⟨u − 1⟩ = 0,

σ²⟨s_μ s_σ⟩ = ⟨(u − 1)² ln u⟩ = Γ′(3) − 2Γ′(2) + Γ′(1) = c.

For the last average, let g = Γ″(1) = γ² + π²/6. Differentiating Γ(x + 1) = xΓ(x) twice gives Γ″(2) = g − 2γ and Γ″(3) = 2g − 6γ + 2. Thus ⟨(u − 1)² ln²u⟩ = g − 2γ + 2. Also ⟨(u − 1)ln u⟩ = Γ′(2) − Γ′(1) = 1, so

σ²⟨s_σ²⟩ = (g − 2γ + 2) − 2 + 1 = π²/6 + c².

For small parameter changes the information per sample is therefore

[dμ² + 2c dμ dσ + (π²/6 + c²)dσ²]/σ² = [(dμ + c dσ)² + (π²/6)dσ²]/σ².

The cross term has gone. The estimates of ν = μ + cσ and σ are uncorrelated to leading order, with variances σ²/N and 6σ²/(π²N) for N samples. Since ln t_p = μ + Wσ = ν + (W − c)σ,

Var(ln t_p) = [1 + 6(W − c)²/π²]/(Nβ²).

The projected logarithm is (1 + r)ln t_p(V₁) − r ln t_p(V₂). For separate fits its variance is the sum of the squared coefficients times this result. At equal true slopes,

Var_sep = [(1 + r)² + r²][1 + 6(W − c)²/π²]/(Nβ²).

If one slope is fitted to both data sets, the coefficients of σ add to (1 + r) − r = 1, and σ is estimated from 2N samples:

Var_com = {(1 + r)² + r² + 3(W − c)²/π²}/(Nβ²).

With N = 50 per voltage, β = 1.35 and W = W_eq, the brackets are

(1 + r)² + r² = 74.4,  6(W − c)²/π² = 216.

The standard errors of ln t are 13.31 for separate slopes and 1.41 for a common slope. Fits to 4000 simulated pairs of data sets gave 13.30 and 1.43. One standard error is thus a factor of about 4 with a common slope, and nearly six decades without it.

The same theory gives ln(β₂/β₁) a standard error √[12/(π²N)] = 0.156. The example's difference is ln(1.4/1.3) = 0.074, or 0.48 standard errors. If this difference were the true one, 886 samples per voltage would be needed to make it two standard errors. Fifty samples therefore cannot distinguish 18.9 days from 14.7 years on the evidence of the slopes. Nor do they prove the slopes equal. A common slope needs support from larger samples, several voltages or areas, or knowledge of the mechanism.

**Weighing the neglected effects**

The parameters are round values in the rough regime of a 2 nm SiO₂ gate oxide on silicon at 398 K. A slope a little above one and a voltage exponent near 40 are roughly typical of such films. The nominal fields, voltage divided by thickness, are 13.5 and 15.0 MV/cm in stress and 7.5 MV/cm in use. Measurements at the two stress voltages cannot check whether the voltage law continues down to use.

An exponential law, ln η = constant − GV, passes through the same two 63 % points with G = ln(67.65)/(0.3 V) = 14.05 V⁻¹. At 1.5 V it predicts 0.00129 times the life of the power law. The 14.7 years would become about a week. This effect is as serious as the slope difference, but distinct from it: with equal slopes it moves all percentiles together.

Thickness variation does affect the shape. Suppose ln η follows the local field linearly and thickness has a Gaussian spread of 0.02 nm, or 1 %. To first order ln η then has a spread s = 0.01 GV, which is 0.42 at 3.0 V and 0.38 at 2.7 V. In the early tail F is proportional to the average of η^(−β), which the spread multiplies by exp(β²s²/2). The time at fixed F is multiplied by exp(−βs²/2). With β = 1.35, A(p_eq) rises by a factor 1.023, which alone would raise the projected life by 1.023^r = 1.14. The 2.7 V life from which the projection starts is itself multiplied by exp(−βs²/2) = 0.907, so the net factor for the true tail is only about 1.03 if β itself does not vary with thickness. The last column of the output counts the change through A alone. These values of A belong to the exponential law. If η instead follows the power law in the local field, s is 0.40 at both voltages and the spread leaves A unchanged.

These factors describe the true tail, but a projection starts from a fit to the bulk of the data. There a spread between devices adds s² to the variance of ln t and flattens the plot. For s ≈ 0.4 the maximum-likelihood slope falls from 1.35 to about 1.17. Extending that line to p_eq multiplies the projected life by about exp[W_eq(1/1.17 − 1/1.35)] ≈ 0.12, so a common-slope fit understates the life roughly eightfold. Under the exponential law the unequal spreads also give unequal fitted slopes, about 1.18 at 2.7 V and 1.15 at 3.0 V, although the underlying slopes are equal.

The tunnelling current depends steeply on film thickness and barrier. An assumed current density of 100 A/cm² gives 1 mA through the test capacitor; a real film may carry several times more, and the voltage drop and heating estimated below would grow in proportion. Across 10 Ω in series it drops 10 mV, so the oxide sees less than 3.0 V. The measured A is multiplied by (1 − 0.010/3.0)^40 = 0.875 and the projected life by 0.475. This estimate omits the drop at 2.7 V; if the current there is about a quarter of that at 3.0 V, including it gives about 0.6. The effect on life grows as a power of the drop: at 300 A/cm² the factor 0.475 becomes about 0.11.

A disc of radius R_d at uniform temperature, losing power P into thick silicon of conductivity κ, warms by P/(4κR_d). The test area gives R_d = 0.0018 cm. The 3 mW dissipated at 3.0 V then heats the capacitor by about 0.42 K, for a rough conductivity of 1.0 W/(cm K). With an activation energy of roughly 0.7 eV, A rises by a factor 1.022 and the projected life by 1.13, if the heating at 2.7 V is again left out.

Finally, with a barrier of roughly 3.1 eV, electrons that start at the silicon band edge tunnel directly through the whole film as long as the oxide voltage is below about 3.1 V. The highest stress is nominally 0.1 V below this limit. But strong fields confine the electrons in a thin layer at the interface, which raises their energy by a few tenths of an eV and lowers the limit by as many tenths of a volt. This limit applies to the oxide voltage, which is smaller than the applied voltage, because the confined layer and any depletion of the gate take their share. For an n⁺ silicon gate over an inversion layer, a rough self-consistent estimate at 3.0 V gives 2.3 to 2.5 V across the oxide against a limit of 2.6 to 2.7 V, so tunnelling is still direct but the margin is small. For other gates and polarities the regime has to be checked from the actual oxide voltage.

For these inputs, series resistance and heating change the projection by factors of about two or less, and a larger current raises the series effect quickly. Thickness spread hardly moves the true tail, but it lowers a projection from a common fitted slope by a factor near eight. The slope difference and the voltage law change it by hundreds. Between the stress voltages, a single factor is justified when the plots are horizontal shifts of each other down to p_eq. If the data stop at larger fractions, there must be other grounds for believing that no separate early cause takes over in the tail. A projection to use voltage also needs a voltage law that holds that far. Its uncertainty must remain acceptable after an error in ln A at 63 % is multiplied by r, and an error in D by the size of W_eq r. The error of the 2.7 V life at p_eq, from which the projection starts, must be included as well. With a common slope and 50 samples per voltage it is the larger contribution. The numerical output below gives the values at each percentile.

Calculated quantities

```
oxide thickness 2.0 nm, temperature 398 K
voltages: use 1.5, stress 2.7 and 3.0 V
nominal fields V/thickness: 7.5, 13.5, 15.0 MV/cm
slopes at 2.7 and 3.0 V: 1.3, 1.4
63 % life at 3.0 V: 600 s
63 % life at 2.7 V: 4.059e+04 s
63 % voltage exponent: 40.0
difference of inverse slopes: 0.05495
failed fraction, W, factor A, voltage exponent:
  0.6321  0.000  67.65  40.00
  0.5  -0.367  66.31  39.81
  0.01  -4.600  52.54  37.60
  0.0001  -9.210  40.79  35.20
  1e-08  -18.421  24.59  30.39
crossing: W = -76.70, log10(p) = -33.3
simulated cell slopes: 1.292, 1.384
cell-model A(p_eq)/A(63 %): 0.3634
two causes, separate factors: 10.0, 67.65
their joint A at p=1e-6, 0.01, 0.5, 0.99: 10.00, 53.69, 66.65, 67.35
test area 1e-05 cm2, product area 0.1 cm2
product failed fraction: 1e-04
equivalent test fraction p_eq: 1e-08
projection power r: 5.579
life at p_eq and 2.7 V: 0.02849 s
use life, 63 % factor: 4.63e+08 s = 14.7 years
use life, own factor: 1.63e+06 s = 18.9 days
63 %-factor life / own-factor life: 283.3
extrapolated slope at use voltage: 0.930
use life, common slope 1.35: 24.8 years
samples per voltage: 50
slope log-ratio 0.0741, its error 0.1559
slope difference in standard errors: 0.48
samples per voltage for two standard errors: 886
error of ln(use life), separate slopes: 13.31
  same from repeated fits: 13.30
error of ln(use life), common slope: 1.41
  same from repeated fits: 1.43
exponential-law / power-law use life at 63 %: 0.00129
rough thickness spread: 0.02 nm
rough current density 100 A/cm2, series resistance 10 ohm
series voltage drop at 3.0 V: 10.0 mV
rough Si conductivity 1.0 W/(cm K), activation 0.7 eV
self-heating at 3.0 V: 0.42 K
effect: multiplier of A, multiplier of projected use life
  thickness spread: 1.023, 1.136
  series resistance: 0.875, 0.475
  self-heating: 1.022, 1.128
rough tunnel barrier 3.1 eV; highest stress is 0.1 V below its direct-tunnelling limit
```
